# Mass Cancellation in the Fowler–Nordheim Prefactor with Conserved Transverse Momentum

A Fowler–Nordheim plot, $\ln(J/F^2)$ against $1/F$, has a slope and an intercept, and both may be used to infer properties of an oxide barrier. The intercept requires the correct prefactor. Suppose the current obeys the law derived below, with a prefactor proportional to $1/\phi$, but is analysed with an extra factor $m_e/m_{ox}=2.5$. The barrier $\phi$ read from the intercept is then 2.5 times too high. Since the slope fixes $\sqrt{m_{ox}}\,\phi^{3/2}$, the oxide mass inferred from it, with that factor held at 2.5, is too small by $2.5^3\approx16$. The extra factor comes from giving an electron in the oxide the transverse kinetic energy it had in the electrode. What is conserved at a smooth interface is transverse momentum.

## Model and current

The electrode has one isotropic parabolic band of mass $m_e$, filled at zero temperature to a depth $\mu=E_F-E_c$. The oxide has an isotropic parabolic conduction band of mass $m_{ox}$. Its edge, at distance $x$ from the electrode, is

$$V(x)=E_F+\phi-qFx,\qquad q>0. \tag{1}$$

Here $F$ is the field magnitude and $J$ the current magnitude. The oxide is thicker than the tunnelling path, and image force and return current are neglected. The interface is translationally invariant, so energy $E$ and transverse wave vector $\mathbf{k}_t$ are conserved. The transmission $T$ is the WKB exponential with unit prefactor.

With two spin states, the current carried by electrons moving towards the oxide is

$$J=2q\int_{k_x>0}\frac{d^3k}{(2\pi)^3}\,v_x f(E)\,T(E,k_t). \tag{2}$$

At fixed $\mathbf{k}_t$, $v_x=\hbar^{-1}\partial E/\partial k_x$, so $v_x\,dk_x=dE/\hbar$. Since $2/(2\pi)^3=1/(4\pi^3)$,

$$J=\frac{q}{4\pi^3\hbar}\int dE\,f(E)\int d^2k_t\,T(E,k_t),\qquad
k_t^2\le\frac{2m_e(E-E_c)}{\hbar^2}. \tag{3}$$

The velocity has cancelled the one-dimensional density of states. The electrode mass survives in the limit on $k_t$, which states that the electrode must possess the transverse state from which the electron leaves.

## The barrier seen at fixed transverse momentum

In the oxide, $E=V+\hbar^2(k_x^2+k_t^2)/2m_{ox}$. Under the barrier $k_x=i\kappa$, hence

$$\kappa^2=\frac{2m_{ox}}{\hbar^2}(V-E)+k_t^2. \tag{4}$$

Define two non-negative energies and their sum:

$$\eta=E_F-E,\qquad \varepsilon=\frac{\hbar^2k_t^2}{2m_{ox}},\qquad s=\eta+\varepsilon. \tag{5}$$

Equation (4) becomes $\kappa^2=(2m_{ox}/\hbar^2)(\phi+s-qFx)$. Transverse motion raises the barrier by $\varepsilon$, which contains the oxide mass; the same electron had transverse energy $(m_{ox}/m_e)\varepsilon$ in the electrode.

The turning point is $x_t=(\phi+s)/(qF)$. Because $\int_0^{x_t}\sqrt{\phi+s-qFx}\,dx=2(\phi+s)^{3/2}/(3qF)$, the WKB action is

$$2\int_0^{x_t}\kappa\,dx=b\left(1+\frac{s}{\phi}\right)^{3/2},\qquad
b=\frac{4\sqrt{2m_{ox}}\,\phi^{3/2}}{3q\hbar F}. \tag{6}$$

Its derivative at $s=0$ is $3b/(2\phi)$. Calling this $1/d$ gives

$$d=\frac{2\phi}{3b}=\frac{q\hbar F}{2\sqrt{2m_{ox}\phi}}. \tag{7}$$

Thus $d$ is the increase in $s$ that reduces the transmission by about a factor $e$.

## Both masses leave the leading prefactor

The transverse area element is $d^2k_t=\pi\,d(k_t^2)=(2\pi m_{ox}/\hbar^2)\,d\varepsilon$. With $r=m_e/m_{ox}$, the restriction in (3) is $\varepsilon\le r(\mu-\eta)$. At zero temperature,

$$J=\frac{qm_{ox}}{2\pi^2\hbar^3}
\int_0^\mu d\eta\int_0^{r(\mu-\eta)}d\varepsilon\;
e^{-b[1+(\eta+\varepsilon)/\phi]^{3/2}}. \tag{8}$$

Let the electrode supply ample states, meaning $\mu\gg d$ and $r\mu\gg d$. The integrand is then negligible near the upper limits, and both may be sent to infinity. At a given $s$, $\eta$ runs from 0 to $s$, an interval of length $s$. Therefore

$$J=\frac{qm_{ox}}{2\pi^2\hbar^3}\int_0^\infty s\,e^{-b(1+s/\phi)^{3/2}}\,ds. \tag{9}$$

The electrode mass has disappeared from the whole ample-state WKB current, before any expansion of the action.

If also $d\ll\phi$, the important values of $s$ are a few $d$, and the action is approximately $b+s/d$. Using $\int_0^\infty s\,e^{-s/d}ds=d^2$ and then (7),

$$J_0=\frac{qm_{ox}}{2\pi^2\hbar^3}\,
\frac{q^2\hbar^2F^2}{8m_{ox}\phi}\,e^{-b}
=\frac{q^3F^2}{16\pi^2\hbar\phi}\,e^{-b}. \tag{10}$$

With $h=2\pi\hbar$ the prefactor is also $q^3F^2/(8\pi h\phi)$. The oxide mass cancels for a countable reason. The transverse area that contributes scales as $m_{ox}d\propto m_{ox}^{1/2}$, while the energy interval below the Fermi level scales as $d\propto m_{ox}^{-1/2}$. A heavier oxide band admits a wider range of $k_t$ and a narrower range of energy. The mass remains in the exponent, where $b\propto m_{ox}^{1/2}$.

## Where the oxide mass returns

Equation (9) can be integrated without linearising the action. Put $w=b(1+s/\phi)^{3/2}$. Then $s=\phi[(w/b)^{2/3}-1]$ and $ds=\tfrac23\phi\,b^{-2/3}w^{-1/3}dw$, so

$$J=\frac{qm_{ox}\phi^2}{3\pi^2\hbar^3}
\left[b^{-4/3}\Gamma\!\left(\tfrac43,b\right)
-b^{-2/3}\Gamma\!\left(\tfrac23,b\right)\right], \tag{11}$$

where $\Gamma(a,b)=\int_b^\infty w^{a-1}e^{-w}dw$.

To see the correction to (10), set $u=s/d$ and $\delta=d/\phi$, so that $b=2/(3\delta)$. From $(1+z)^{3/2}=1+\tfrac32z+\tfrac38z^2-\tfrac1{16}z^3+\cdots$ with $z=\delta u$,

$$b(1+\delta u)^{3/2}=b+u+\frac{\delta u^2}{4}-\frac{\delta^2u^3}{24}+\cdots. \tag{12}$$

Expanding the exponential of the last two terms gives

$$\frac{J}{J_0}=\int_0^\infty u\,e^{-u}
\left[1-\frac{\delta u^2}{4}
+\delta^2\left(\frac{u^3}{24}+\frac{u^4}{32}\right)+\cdots\right]du. \tag{13}$$

The required integrals are $\int_0^\infty u^ne^{-u}du=n!$ for $n=1,3,4,5$. Hence

$$\frac{J}{J_0}=1-\frac32\frac d\phi+\frac{19}{4}\left(\frac d\phi\right)^2+\cdots. \tag{14}$$

Since $d\propto m_{ox}^{-1/2}$, the oxide mass re-enters the prefactor at relative order $d/\phi$. Its cancellation is a leading-order result, unlike that of the electrode mass in (9).

## An electrode with too few states

The condition of ample states can be examined by keeping the limits in (8) and linearising the action. With $a=\mu/d$ and $y=\eta/d$, the $\varepsilon$ integral leaves $J=J_0S$, where

$$S=\int_0^a e^{-y}\left[1-e^{-r(a-y)}\right]dy
=1-\frac{e^{-ra}-re^{-a}}{1-r}. \tag{15}$$

For the second form, the two parts integrate to $1-e^{-a}$ and $(e^{-ra}-e^{-a})/(1-r)$, and their difference is collected over $1-r$. At $r=1$ the second part is $ae^{-a}$, so $S=1-(1+a)e^{-a}$. For $a\gg1$ and $ra\gg1$, $S\to1$.

In the opposite limit, $a\ll1$ and $ra\ll1$, the bracket in the integral is approximately $r(a-y)$ and $e^{-y}\approx1$. Then

$$S\to\frac{ra^2}{2},\qquad
J\to\frac{qm_e\mu^2}{4\pi^2\hbar^3}\,e^{-b}. \tag{16}$$

With the unit WKB prefactor assumed here, the oxide mass now cancels from the prefactor and the electrode mass stays. The factor $F^2$ has also gone, because the current is limited by the filled electrode states and not by the energy window $d$.

A large $\mu/d$ is not sufficient by itself. If $a\gg1$ but $ra\ll1$, the same expansion of the bracket gives $S\approx r\int_0^\infty(a-y)e^{-y}dy=r(a-1)$. This describes a very light electrode, which has many filled energies but too small a range of $k_t$.

## Isotropy and unit prefactor

Suppose the oxide has mass $m_x$ along the tunnelling direction and $m_t$ across it. Then $\kappa^2=(2m_x/\hbar^2)(V-E+\hbar^2k_t^2/2m_t)$. The area element contains $m_t$, while $b$ and $d$ contain $m_x$. The steps from (8) to (10) give, for ample states,

$$J_0=\frac{m_t}{m_x}\,\frac{q^3F^2}{16\pi^2\hbar\phi}\,e^{-b(m_x)}. \tag{17}$$

The cancellation therefore needs $m_t=m_x$. Putting the electrode mass into the transverse energy under the barrier amounts to $m_t=m_e$, $m_x=m_{ox}$, and produces the factor $m_e/m_{ox}$ of the opening example.

The unit WKB prefactor is a separate assumption. At an abrupt interface, $\psi$ and $\psi'/m$ are continuous. Consider normal incidence at the Fermi level, with amplitudes $A$ incident, $B$ reflected and $C$ for the decaying wave at $x=0^+$. Let $v_e=\hbar k/m_e$ and $v_\kappa=\hbar\kappa(0)/m_{ox}$. For a thick, slowly varying barrier,

$$A+B=C,\qquad A-B=i\frac{v_\kappa}{v_e}C
\;\Rightarrow\;
\left|\frac CA\right|^2=\frac{4v_e^2}{v_e^2+v_\kappa^2}. \tag{18}$$

In a linear potential the outgoing solution is the Airy combination $\mathrm{Bi}+i\,\mathrm{Ai}$. Deep in the barrier $\mathrm{Bi}$ dominates, with squared modulus $e^b/(\pi\sqrt z)$ at the interface, where $z$ is the Airy argument there and $\sqrt z=\kappa(0)\ell$ with $\ell=(\hbar^2/2m_{ox}qF)^{1/3}$. The Airy Wronskian $1/\pi$ gives this solution the flux $\hbar/(\pi m_{ox}\ell)$. The flux per unit $|C|^2$ is their quotient, $v_\kappa e^{-b}$. Dividing the transmitted flux by the incident flux $v_e|A|^2$,

$$T\approx\frac{4v_ev_\kappa}{v_e^2+v_\kappa^2}\,e^{-b}. \tag{19}$$

Both masses are present in this factor. Equation (10) is thus a statement about phase space and the WKB exponential, and not about exact wave matching.

The same caution matters more for (16). In a shallow electrode with $v_e\ll v_\kappa$, the factor in (19) becomes $4v_e/v_\kappa$. At given $\mu$ and $\phi$, $v_e\propto m_e^{-1/2}$ and $v_\kappa\propto m_{ox}^{-1/2}$. Matching therefore changes the mass dependence of the prefactor in (16) from $m_e$ to $(m_em_{ox})^{1/2}$.

## A gate on aluminium oxide

Take electrons emitted from a negatively biased aluminium gate into a 10 nm film of Al$_2$O$_3$ at 6 MV/cm. Rough typical parameters are $\phi=2.9$ eV, $m_{ox}=0.4m_0$, $m_e=m_0$ and $\mu=12$ eV. Since 6 MV/cm is 0.6 V/nm, the tunnelling distance is $2.9/0.6=4.83$ nm, which lies inside the film. Equation (7) gives $d=0.0544$ eV, and

$$b=\frac{2\phi}{3d}=\frac{2(2.9)}{3(0.05437)}=35.56,
\qquad e^{-b}=3.60\times10^{-16}. \tag{20}$$

The ratios $\mu/d=221$ and $r\mu/d=552$ are both large, so transverse states are ample. The universal constant is $q^3/(16\pi^2\hbar)=1.541\times10^{-6}$ A eV/V$^2$, and

$$J_0=\frac{1.541\times10^{-6}}{2.9}(6\times10^6)^2e^{-b}
=1.91\times10^7e^{-b}
=6.9\times10^{-9}\ \text{A/cm}^2. \tag{21}$$

The curved action reduces this to $6.7\times10^{-9}$ A/cm$^2$. The ratio is 0.97341, against 0.97355 from (14).

A direct sum of (2) over the filled Fermi sphere, with the action integrated along the path, tests the cancellation. For $m_e=0.5$, 1 and $2m_0$, with all other parameters fixed, the sum divided by $J_0$ is 0.97341 each time. For $m_{ox}=0.2$, 0.4 and $0.8m_0$ it is 0.963, 0.973 and 0.981, the weak dependence expected from (14). The exponent is far more sensitive: doubling $m_{ox}$ from $0.4m_0$ raises $b$ from 35.56 to 50.29 and lowers the current by a factor of about $2.5\times10^6$. Over all nine pairs of these masses, the sum and (11) differ by at most $4.5\times10^{-13}$ relative to (11). Using the electrode mass for transverse motion in the oxide multiplies the current by 2.500, as (17) requires.

A shallow model electrode behaves differently. With $\mu=0.05$ eV and the same barrier, oxide mass and field, $\mu/d=0.92$. Equation (15) gives $S=0.189$ for $m_e=0.3m_0$ and 0.307 for $0.6m_0$; the direct sums, which retain the curved action, also give 0.189 and 0.307. With the unit prefactor, doubling the electrode mass now raises the current by about 62%. Interface matching would cut this rise to about 19%, because a heavier electron at the same energy arrives more slowly.

## Temperature and real films

At temperature $T_0$, linearising the action replaces the energy integral $\int_{-\infty}^0e^{E/d}dE=d$, with $E$ measured from $E_F$, by one weighted with the Fermi function. Let $c=k_BT_0/d<1$ and $y=e^{E/k_BT_0}$. Euler's reflection formula then gives

$$\frac{J(T_0)}{J(0)}=\frac{k_BT_0}{d}\int_0^\infty\frac{y^{c-1}}{1+y}\,dy
=\frac{\pi c}{\sin\pi c}. \tag{22}$$

This tends to 1 as $c\to0$. At non-zero temperature it brings $m_{ox}$ back through $d$. At 300 K, $c=0.475$ and the factor is 1.50; the curved action gives 1.51. The barrier is held fixed in this comparison.

The chosen field is about 0.75 of a rough breakdown field of 8 MV/cm. Several omitted effects exceed the prefactor correction in (14), and each is sized here separately. Interface matching multiplies the transmission by 1.94, both from (19) and from the Airy solution. An image potential with rough optical relative permittivity 3 lowers $b$ to 33.6, an exponential gain of 7.0. Replacing the parabolic barrier by a two-band form, in which $\kappa^2$ at depth $U$ below the conduction edge is multiplied by $1-U/E_g$, lowers $b$ to 30.3. For a rough gap $E_g=6.5$ eV and the same band-edge mass, the exponential gain is about 190. A sheet of $10^{12}$ trapped electrons per cm$^2$ at mid-film, at fixed gate voltage and with rough static relative permittivity 9, lowers the cathode field by 0.10 MV/cm and the current to 0.53 of its value.

The calculated current is therefore a model value, uncertain by orders of magnitude for a real film. Deposited films can also carry trap-assisted current, which requires a trap density and depth and is not estimated here. Disorder in an amorphous film or at a rough interface can scatter $\mathbf{k}_t$, breaking the conservation law behind (4); that effect is not sized either. An intercept is also a poor measure of the barrier unless the effects that shift it are known. The size of a gain in current does not show how far the intercept moves: the two-band exponent is still proportional to $1/F$, so its exponential gain changes the slope and not the intercept. The two-band form moves the intercept only through the widths of the energy and transverse windows. This effect is much smaller than the gain but not negligible: it multiplies the prefactor read from the intercept by about 1.25. The image-force gain varies slowly with field, so most of it enters the intercept, which it moves further than interface matching does. Interface matching, which hardly depends on field, also moves the intercept. If ignored, it alone would make the inferred $\phi$ too small by a factor of nearly 2. Temperature and trapped charge move the intercept against their effect on the current. The factor (22) grows with $1/F$, so at 300 K it raises the current by 1.5 yet multiplies the prefactor read from a fit near 6 MV/cm by about 0.6. The trapped sheet halves the current yet, in a plot against the applied field, multiplies that prefactor by 1.3 to 1.5, depending on the range fitted. The unit-prefactor currents and the separate gains of the example are collected in the numerical output.

## Computed values

```
barrier phi = 2.90 eV; oxide mass = 0.40 m0
electrode mass = 1.00 m0; Fermi depth mu = 12.0 eV
field = 6.0 MV/cm; film thickness = 10.0 nm
tunnelling distance phi/(qF) = 4.833 nm
decay energy d = 0.05437 eV; d/phi = 0.01875
action b = 35.559; exp(-b) = 3.6041e-16
mu/d = 220.7; m_el mu/(m_ox d) = 551.8
electrode transverse energy m_ox d/m_el = 0.02175 eV
q^3/(16 pi^2 hbar) = 1.5414e-06 A eV/V^2
prefactor of exp(-b) = 1.9135e+07 A/cm^2
J, mass-free leading formula = 6.8965e-09 A/cm^2
J, closed form with full action = 6.7131e-09 A/cm^2
J, k-space sum = 6.7131e-09 A/cm^2
full/leading = 0.97341
series 1-1.5x+4.75x^2, x=d/phi: 0.97355
largest relative error, sum vs closed form = 4.5e-13
electrode mass 0.5 m0: k-space sum/leading = 0.97341
electrode mass 1.0 m0: k-space sum/leading = 0.97341
electrode mass 2.0 m0: k-space sum/leading = 0.97341
oxide mass 0.2 m0: b = 25.144, k-space sum/leading = 0.96321
oxide mass 0.4 m0: b = 35.559, k-space sum/leading = 0.97341
oxide mass 0.8 m0: b = 50.288, k-space sum/leading = 0.98090
electrode mass used for transverse motion in oxide: J/J_full = 2.5000
shallow model electrode: mu = 0.05 eV, mu/d = 0.920
  mass 0.3 m0: S = 0.1891, k-space sum/leading = 0.1889
  mass 0.6 m0: S = 0.3074, k-space sum/leading = 0.3066
largest relative error of S in its test = 2.5e-03
300 K: kT = 0.02585 eV, kT/d = 0.4755
300 K: J/J(0 K) full action = 1.5084, linear formula = 1.4982
interface factor: Airy = 1.9366, velocity formula = 1.9382
image force, rough optical permittivity 3.0: b = 33.608, exponential gain = 7.04
two-band oxide, rough gap 6.5 eV, same edge mass: b = 30.334, gain = 185.9
trapped electrons 1e+12 cm^-2 at mid-film, rough static permittivity 9.0:
  cathode field drop = 0.1005 MV/cm, J ratio = 0.5277
current share with turning point beyond film = 1.3e-29
field/rough breakdown field of 8 MV/cm = 0.75
```
